# Depth Offset from an Exponentially Relaxing Erosion Rate in Sputter Profiling: a numerical check

```python
# Result under test: if the erosion rate relaxes exponentially in time from
# v0 to v with relaxation time tau, then true depth minus the constant-rate
# depth v*t tends to offset = (v0 - v)*tau.
# Depth means thickness of original material removed since beam-on.
# Units inside the program: nm and s.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


def integrate_erosion(v0, v, tau, t_end):
    """Integrate the relaxation equation for the rate, and the depth."""
    def equations(t, state):
        rate, depth = state
        return [-(rate - v) / tau, rate]
    solution = solve_ivp(equations, (0.0, t_end), [v0, 0.0],
                         method="DOP853", rtol=1e-11, atol=1e-12,
                         max_step=tau / 4, dense_output=True)
    assert solution.success
    return lambda t: solution.sol(t)[1]


def offset_formula(t, v0, v, tau):
    return (v0 - v) * tau * (1.0 - np.exp(-t / tau))


def marker_time_formula(d, v0, v, tau):
    delta = (v0 - v) * tau
    argument = delta / (v * tau) * np.exp(-(d - delta) / (v * tau))
    return (d - delta) / v + tau * lambertw(argument).real


v0, v, tau, t_end = 0.10, 0.05, 20.0, 1000.0
markers = [2.0, 5.0, 20.0]
delta = (v0 - v) * tau

# Offset and marker times, for a falling and for a rising erosion rate
for initial_rate in (v0, 0.02):
    depth = integrate_erosion(initial_rate, v, tau, t_end)
    for t in (5.0, 20.0, 60.0, 200.0, t_end):
        numerical = depth(t) - v * t
        assert abs(numerical - offset_formula(t, initial_rate, v, tau)) < 1e-6
    assert abs(depth(t_end) - v * t_end - (initial_rate - v) * tau) < 1e-6
    for d in markers:
        reached = brentq(lambda t: depth(t) - d, 0.0, t_end, xtol=1e-10)
        predicted = marker_time_formula(d, initial_rate, v, tau)
        assert abs(reached - predicted) < 1e-4

depth = integrate_erosion(v0, v, tau, t_end)
show("Initial erosion rate v0", v0, "nm/s", 3)
show("Steady erosion rate v", v, "nm/s", 3)
show("Relaxation time tau", tau, "s", 1)
show("Asymptotic offset, formula", delta, "nm")
show("Asymptotic offset, integrated", depth(t_end) - v * t_end, "nm")
print(f"Asymptotic offset in SI: {delta * 1e-9:.3e} m")
for t in (tau, 3 * tau):
    show(f"Offset at t = {t:.0f} s, integrated", depth(t) - v * t, "nm")

# Time at which 99 percent of the offset has built up, found numerically
t99 = brentq(lambda t: depth(t) - v * t - 0.99 * delta, 1.0, 300.0)
assert abs(t99 - tau * np.log(100.0)) < 1e-3
show("Time for 99 percent of offset", t99, "s", 2)
show("True depth at that time", depth(t99), "nm", 3)

assigned = []
for d in markers:
    reached = brentq(lambda t: depth(t) - d, 0.0, t_end, xtol=1e-10)
    assigned.append(v * reached)
    show(f"Marker at {d:.0f} nm: arrival time", reached, "s", 3)
    show(f"Marker at {d:.0f} nm: assigned depth", v * reached, "nm")
    show(f"Marker at {d:.0f} nm: true minus assigned", d - v * reached, "nm")
show("Assigned spacing of 5 and 20 nm markers",
     assigned[2] - assigned[1], "nm")

# Scale built from the final crater depth divided by the total time
final_depth = float(depth(t_end))
mean_rate = final_depth / t_end
for t in (10.0, 50.0, 380.0, 800.0):
    numerical = depth(t) - mean_rate * t
    predicted = (offset_formula(t, v0, v, tau)
                 - t / t_end * offset_formula(t_end, v0, v, tau))
    assert abs(numerical - predicted) < 1e-6
t_deep = assigned[2] / v
show("Total sputter time", t_end, "s", 0)
show("Final removed depth", final_depth, "nm", 3)
show("Crater-mean rate", mean_rate, "nm/s", 5)
show("20 nm marker: error of crater-mean scale",
     markers[2] - mean_rate * t_deep, "nm")

# Two late craters: slope and intercept of depth against time
t_first = 400.0
slope = (depth(t_end) - depth(t_first)) / (t_end - t_first)
intercept = depth(t_end) - slope * t_end
assert abs(slope - v) < 1e-7 and abs(intercept - delta) < 1e-5
show("Time of first of two craters", t_first, "s", 0)
show("Two-crater slope", slope, "nm/s", 5)
show("Two-crater intercept", intercept, "nm")

# Neglected effect: relaxation governed by removed depth, not by time
relax_depth = v * tau
for initial_rate in (v0, 0.02, 0.051):
    run = solve_ivp(
        lambda t, z: v + (initial_rate - v) * np.exp(-z / relax_depth),
        (0.0, t_end), [0.0], method="DOP853", rtol=1e-11, atol=1e-12,
        max_step=5.0)
    numerical = run.y[0, -1] - v * t_end
    assert abs(numerical - relax_depth * np.log(initial_rate / v)) < 1e-6
    if initial_rate == v0:
        depth_governed = numerical
    if initial_rate == 0.051:
        # weak transient: both laws must agree to first order
        assert abs(numerical / ((initial_rate - v) * tau) - 1) < 0.02
show("Relaxation depth v*tau", relax_depth, "nm", 3)
show("Offset if relaxation follows depth", depth_governed, "nm")
show("Change from time-governed offset", depth_governed - delta, "nm")

# Neglected effect: ion mixing. A fully mixed surface layer holds a thickness
# mixed of original silicon; each step removes a slice and takes in a new one.
mixed = 1.0
step = 0.002
front = (np.arange(24000) + 0.5) * step
times = np.linspace(0.0, t_end, 20001)
apparent = v * np.interp(front, depth(times), times)
marker_cell = int(round((markers[2] - mixed) / step))
content = 0.0
emitted = np.zeros(front.size)
for i in range(front.size):
    if i == marker_cell:
        content += 1.0
    emitted[i] = content * step / mixed
    content -= emitted[i]
assert abs(emitted.sum() - 1.0) < 1e-9
peak = apparent[np.argmax(emitted)]
centroid = np.sum(apparent * emitted) / emitted.sum()
assert abs(peak - (markers[2] - mixed - delta)) < 0.005
assert abs(centroid - (markers[2] - delta)) < 0.005
show("Mixed layer, as original silicon (rough)", mixed, "nm", 1)
show("20 nm marker with mixing: assigned peak", peak, "nm", 2)
show("20 nm marker with mixing: assigned centroid", centroid, "nm", 2)

# Neglected effects: swelling by oxidation, native oxide, rate calibration
mass_si, mass_o = 28.085, 15.999       # g/mol
density_si, density_oxide = 2.33, 2.2  # g/cm3, rough
volume_ratio = ((mass_si + 2 * mass_o) / density_oxide
                / (mass_si / density_si))
swelling = mixed * (volume_ratio - 1.0)
native_oxide = 1.0                     # nm, rough
rate_error = 0.01
show("Silicon density (rough)", density_si, "g/cm3", 2)
show("Oxide density (rough)", density_oxide, "g/cm3", 2)
show("Oxide to silicon volume ratio", volume_ratio, "(no unit)", 2)
show("Swelling of crater floor", swelling, "nm", 2)
show("Measured final crater depth with swelling",
     final_depth - swelling, "nm", 2)
show("Two-crater intercept with swelling", intercept - swelling, "nm", 2)
show("Native oxide thickness (rough)", native_oxide, "nm", 1)
show("Depth-zero ambiguity from native oxide",
     native_oxide * (1.0 - 1.0 / volume_ratio), "nm", 2)
show("Assumed steady-rate error", 100 * rate_error, "percent", 0)
show("20 nm marker: shift from that rate error",
     rate_error * assigned[2], "nm", 2)
print("OK")
```

Printed output:

```
Initial erosion rate v0: 0.100 nm/s
Steady erosion rate v: 0.050 nm/s
Relaxation time tau: 20.0 s
Asymptotic offset, formula: 1.0000 nm
Asymptotic offset, integrated: 1.0000 nm
Asymptotic offset in SI: 1.000e-09 m
Offset at t = 20 s, integrated: 0.6321 nm
Offset at t = 60 s, integrated: 0.9502 nm
Time for 99 percent of offset: 92.10 s
True depth at that time: 5.595 nm
Marker at 2 nm: arrival time: 25.569 s
Marker at 2 nm: assigned depth: 1.2785 nm
Marker at 2 nm: true minus assigned: 0.7215 nm
Marker at 5 nm: arrival time: 80.360 s
Marker at 5 nm: assigned depth: 4.0180 nm
Marker at 5 nm: true minus assigned: 0.9820 nm
Marker at 20 nm: arrival time: 380.000 s
Marker at 20 nm: assigned depth: 19.0000 nm
Marker at 20 nm: true minus assigned: 1.0000 nm
Assigned spacing of 5 and 20 nm markers: 14.9820 nm
Total sputter time: 1000 s
Final removed depth: 51.000 nm
Crater-mean rate: 0.05100 nm/s
20 nm marker: error of crater-mean scale: 0.6200 nm
Time of first of two craters: 400 s
Two-crater slope: 0.05000 nm/s
Two-crater intercept: 1.0000 nm
Relaxation depth v*tau: 1.000 nm
Offset if relaxation follows depth: 0.6931 nm
Change from time-governed offset: -0.3069 nm
Mixed layer, as original silicon (rough): 1.0 nm
20 nm marker with mixing: assigned peak: 18.00 nm
20 nm marker with mixing: assigned centroid: 19.00 nm
Silicon density (rough): 2.33 g/cm3
Oxide density (rough): 2.20 g/cm3
Oxide to silicon volume ratio: 2.27 (no unit)
Swelling of crater floor: 1.27 nm
Measured final crater depth with swelling: 49.73 nm
Two-crater intercept with swelling: -0.27 nm
Native oxide thickness (rough): 1.0 nm
Depth-zero ambiguity from native oxide: 0.56 nm
Assumed steady-rate error: 1 percent
20 nm marker: shift from that rate error: 0.19 nm
OK
```
